**Interchange theorem in a one-dimensional Kohn-Sham molecule**

The program examines $E^{pq}=\int n^pv^q\,dx+\int n\,v^{pq}\,dx+E_{nn}^{pq}$ and $\int n^pv^q\,dx=\int n^qv^p\,dx$. Here $n$ is the ground-state density, $n^p$ its self-consistent response to parameter $p$, $v^q$ the bare derivative of the external potential, and $E_{nn}$ the energy of the nuclei; the parameters are two nuclear positions and a uniform field. In unlimited space no ground state exists at nonzero field; the field differences are well defined here because the grid has a finite range and the field is weak enough to leave the electrons on the molecule. It asserts that gradients, response densities and all second derivatives agree with finite differences of self-consistent ground states, which use no response theory. The largest deviation among the second derivatives is $1.9\times10^{-6}$, relative to the larger of the value and 1 a.u., and the two orders of contraction agree to rounding error. It also asserts that screening one factor reproduces the finite differences, while screening both or neither does not. With one exact response, an arbitrary trial for the other leaves the variational form unchanged; with both approximate, its error is asserted to be quadratic. The translational sum rules for force constants and dipole derivatives are asserted as well. The output gives dipole derivatives of $0.4785$ and $-0.4785\ e$ and a polarizability of 50.14 a.u.

## Program and output

```python
"""Interchange theorem for mixed second derivatives of a Kohn-Sham energy.

Result under test, for parameters p and q of the external potential v:
  E^{pq} = int n^p v^q dx + int n v^{pq} dx + Enn^{pq},
  int n^p v^q dx = int n^q v^p dx.
n is the ground density, n^p its self-consistent first derivative, v^q the
bare derivative of the external potential, Enn the energy of the nuclei
(including their energy in the field).

Model: one-dimensional molecule, four electrons in two orbitals, Hartree
atomic units, interaction w(s) = 1/sqrt(s^2+1), exchange energy
-a int n^(4/3) dx. Parameters: nuclear positions R1, R2 and field F, which
adds +F x to the potential energy of an electron. Ground states at nonzero F
rely on the finite range of the grid, and F must be weak enough to leave the
electrons on the molecule.
The independent reference is finite differences of self-consistent energies.
"""
from functools import lru_cache
import numpy as np
from scipy.linalg import eigh

spacing, npts = 0.2, 181
x = spacing * (np.arange(npts) - (npts - 1) / 2)
charge = np.array([3.0, 1.0])
reference = np.array([-1.0, 2.0, 0.0])
a_x = 0.4
names = ["R1", "R2", "F"]
nocc = 2


def w(s):
    return 1 / np.sqrt(s**2 + 1)


def w_first(s):
    return -s * (s**2 + 1) ** -1.5


def w_second(s):
    return (2 * s**2 - 1) * (s**2 + 1) ** -2.5


# Kinetic energy in a basis of sinc functions centred on the grid points
diff = np.subtract.outer(np.arange(npts), np.arange(npts))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0) ** diff / safe**2)
kinetic = kinetic / (2 * spacing**2)
repulsion = w(np.subtract.outer(x, x))


def external(par):
    return (-charge[0] * w(x - par[0]) - charge[1] * w(x - par[1])
            + par[2] * x)


def nuclear(par):
    return (charge[0] * charge[1] * w(par[0] - par[1])
            - par[2] * (charge @ par[:2]))


def hxc_potential(n):
    return spacing * repulsion @ n - 4 / 3 * a_x * n ** (1 / 3)


def ground_state(par, u):
    """Self-consistent energy, density and Hxc potential; u is the start."""
    v = external(par)
    us, rs = [], []
    for _ in range(300):
        _, c = eigh(kinetic + np.diag(v + u), subset_by_index=[0, nocc - 1])
        n = 2 * np.sum(c**2, axis=1) / spacing
        r = hxc_potential(n) - u
        if spacing * np.sum(n * np.abs(r)) < 1e-11:
            break
        us, rs = (us + [u])[-7:], (rs + [r])[-7:]
        new = u + 0.5 * r
        if len(us) > 1:
            du = np.array([u - old for old in us[:-1]]).T
            dr = np.array([r - old for old in rs[:-1]]).T
            g = np.linalg.lstsq(dr, r, rcond=None)[0]
            new = u - du @ g + 0.5 * (r - dr @ g)
        u = new
    else:
        raise AssertionError("self-consistent cycle did not converge")
    energy = (2 * np.sum(c * (kinetic @ c)) + spacing * n @ v
              + 0.5 * spacing**2 * n @ repulsion @ n
              - a_x * spacing * np.sum(n ** (4 / 3)) + nuclear(par))
    return energy, n, hxc_potential(n)


guess = sum(z * np.exp(-(x - r) ** 2 / 2) / np.sqrt(2 * np.pi)
            for z, r in zip(charge, reference[:2]))
e0, n0, u0 = ground_state(reference, hxc_potential(guess))

# Occupied and empty orbitals at the reference point
eps, orb = eigh(kinetic + np.diag(external(reference) + u0))
occ, empty = orb[:, :nocc], orb[:, nocc:]
assert eps[nocc - 1] < 0 and eps[nocc] > eps[nocc - 1]

# Explicit derivatives of the external potential and of the nuclear energy
s1, s2 = x - reference[0], x - reference[1]
d = reference[0] - reference[1]
zz = charge[0] * charge[1]
v1 = np.array([charge[0] * w_first(s1), charge[1] * w_first(s2), x])
nn1 = np.array([zz * w_first(d), -zz * w_first(d), -charge @ reference[:2]])
nn2 = np.array([[zz * w_second(d), -zz * w_second(d), -charge[0]],
                [-zz * w_second(d), zz * w_second(d), -charge[1]],
                [-charge[0], -charge[1], 0.0]])
electronic2 = np.diag([-charge[0] * spacing * n0 @ w_second(s1),
                       -charge[1] * spacing * n0 @ w_second(s2), 0.0])
explicit = electronic2 + nn2
gradient = spacing * v1 @ n0 + nn1

# Coupled first-order equations, orbitals expanded in the empty states
pair = np.vstack([empty.T * occ[:, i] for i in range(nocc)])
gaps = np.concatenate([eps[nocc:] - eps[i] for i in range(nocc)])
kernel = spacing * repulsion - np.diag(4 / 9 * a_x * n0 ** (-2 / 3))
hessian = np.diag(gaps) + 4 / spacing * pair @ kernel @ pair.T
lowest = np.linalg.eigvalsh(hessian)[0]
assert lowest > 0


def density_of(y):
    return 4 / spacing * pair.T @ y


resp = [np.linalg.solve(hessian, -pair @ v) for v in v1]
bare_resp = [-(pair @ v) / gaps for v in v1]
n1 = np.array([density_of(y) for y in resp])
n1_bare = np.array([density_of(y) for y in bare_resp])
v1_screened = v1 + n1 @ kernel.T
contraction = spacing * n1 @ v1.T       # row: response, column: potential
second = explicit + contraction

# Finite differences of self-consistent ground states
steps = np.array([5e-3, 5e-3, 5e-4])


@lru_cache(maxsize=None)
def displaced(k):
    return ground_state(reference + np.array(k) * steps, u0)[:2]


def point(p, kp, q=0, kq=0):
    k = [0, 0, 0]
    k[p] += kp
    k[q] += kq
    return displaced(tuple(k))


def extrapolate(f):
    """Remove the leading step-squared error from steps m = 1 and 2."""
    return (4 * f(1) - f(2)) / 3


def fd_second(p, q):
    def f(m):
        total = sum(i * j * point(p, i * m, q, j * m)[0]
                    for i in (1, -1) for j in (1, -1))
        return total / (4 * m**2 * steps[p] * steps[q])
    return extrapolate(f)


def fd_first(p, item):
    return extrapolate(lambda m: (point(p, m)[item] - point(p, -m)[item])
                       / (2 * m * steps[p]))


fd = np.zeros((3, 3))
for p in range(3):
    for q in range(p, 3):
        fd[p, q] = fd[q, p] = fd_second(p, q)
fd_gradient = np.array([fd_first(p, 0) for p in range(3)])
fd_density = np.array([fd_first(p, 1) for p in range(3)])

# Tolerances cover step truncation and round-off divided by the steps
gradient_dev = np.max(np.abs(fd_gradient - gradient))
density_dev = np.max(np.abs(fd_density - n1)) / np.max(np.abs(n1))
second_dev = np.max(np.abs(fd - second) / np.maximum(1, np.abs(second)))
asymmetry = np.max(np.abs(contraction - contraction.T))
assert gradient_dev < 1e-6
assert density_dev < 2e-5
assert second_dev < 2e-5
assert asymmetry < 1e-9

# Screening belongs on exactly one side of the contraction
one_side = explicit + spacing * v1_screened @ n1_bare.T
both_sides = explicit + spacing * n1 @ v1_screened.T
no_side = explicit + spacing * n1_bare @ v1.T
assert np.max(np.abs(one_side - fd) / np.maximum(1, np.abs(fd))) < 2e-5
assert np.max(np.abs(both_sides - fd)) > 0.1
assert np.max(np.abs(no_side - fd)) > 0.1


def stationary_form(p, q, a, b):
    return (explicit[p, q] + spacing * v1[p] @ density_of(b)
            + spacing * v1[q] @ density_of(a) + 4 * a @ hessian @ b)


# With one exact response the other trial response is arbitrary
rng = np.random.default_rng(1)
arbitrary = 0.1 * rng.normal(size=len(gaps))
with_arbitrary = stationary_form(0, 2, resp[0], arbitrary)
assert abs(with_arbitrary - second[0, 2]) < 1e-8

# Both responses wrong by a fraction of (independent-particle - exact)
fractions = [1.0, 0.1, 0.01]
errors = []
for f in fractions:
    ta = resp[0] + f * (bare_resp[0] - resp[0])
    tb = resp[2] + f * (bare_resp[2] - resp[2])
    plain = explicit[0, 2] + spacing * density_of(ta) @ v1[2]
    errors.append((plain - second[0, 2],
                   stationary_form(0, 2, ta, tb) - second[0, 2]))
for f, err in zip(fractions, errors):
    assert abs(err[1] - f**2 * errors[0][1]) < 1e-9

# Rigid translation: no restoring force, and zero total charge
born = -second[:2, 2]
force_sum = second[:2, :2].sum(axis=1)
assert np.max(np.abs(force_sum)) < 2e-4
assert abs(born.sum()) < 2e-4

print(f"nuclear charges: {charge[0]:.0f}, {charge[1]:.0f} e")
print(f"positions: {reference[0]:.1f}, {reference[1]:.1f} bohr")
print(f"exchange coefficient a: {a_x} hartree bohr^(1/3)")
print(f"grid: {npts} points, spacing {spacing} bohr")
print(f"finite steps: {steps[0]} bohr, {steps[2]} a.u. of field")
print(f"total energy: {e0:.6f} hartree")
print(f"occupied levels: {eps[0]:.5f}, {eps[1]:.5f} hartree")
print(f"first empty level: {eps[2]:.5f} hartree")
print(f"lowest eigenvalue of response matrix: {lowest:.5f} hartree")
for p in range(3):
    print(f"dE/d{names[p]}: formula {gradient[p]:.6f}, "
          f"differences {fd_gradient[p]:.6f} a.u.")
print("second derivatives in a.u.; n^p v^q means its integral over x")
for p in range(3):
    for q in range(p, 3):
        print(f"{names[p]},{names[q]}: n^p v^q {contraction[p, q]:.6f}, "
              f"n^q v^p {contraction[q, p]:.6f}")
        print(f"   n v^pq {electronic2[p, q]:.6f}, Enn^pq {nn2[p, q]:.6f}, "
              f"sum {second[p, q]:.6f}, differences {fd[p, q]:.6f}")
print(f"largest asymmetry of contraction: {asymmetry:.1e} a.u.")
print(f"largest deviation, gradient: {gradient_dev:.1e} a.u.")
print(f"largest relative deviation, response density: {density_dev:.1e}")
print(f"largest scaled deviation, second derivatives: {second_dev:.1e}")
print("placement of screening, E^(R1,F) in e and E^(F,F) in a.u.:")
for label, m in [("one side", one_side), ("both sides", both_sides),
                 ("neither side", no_side)]:
    print(f"   {label}: {m[0, 2]:.6f}, {m[2, 2]:.6f}")
print(f"E^(R1,F), exact R1 response, arbitrary F trial: "
      f"{with_arbitrary:.6f} e")
print("errors of E^(R1,F) in e with both responses approximate:")
for f, err in zip(fractions, errors):
    print(f"   fraction {f}: contraction {err[0]:.3e}, "
          f"stationary form {err[1]:.3e}")
print(f"dipole derivatives Z*1, Z*2: {born[0]:.6f}, {born[1]:.6f} e")
print(f"sum of dipole derivatives: {born.sum():.1e} e")
print(f"force-constant row sums: {force_sum[0]:.1e}, "
      f"{force_sum[1]:.1e} hartree/bohr^2")
print(f"polarizability -E^(F,F): {-second[2, 2]:.5f} a.u.")
print("every check passed")
```

Output:

```
nuclear charges: 3, 1 e
positions: -1.0, 2.0 bohr
exchange coefficient a: 0.4 hartree bohr^(1/3)
grid: 181 points, spacing 0.2 bohr
finite steps: 0.005 bohr, 0.0005 a.u. of field
total energy: -4.833955 hartree
occupied levels: -0.79401, -0.19824 hartree
first empty level: -0.05061 hartree
lowest eigenvalue of response matrix: 0.17550 hartree
dE/dR1: formula -0.008231, differences -0.008231 a.u.
dE/dR2: formula 0.008231, differences 0.008231 a.u.
dE/dF: formula 0.913752, differences 0.913752 a.u.
second derivatives in a.u.; n^p v^q means its integral over x
R1,R1: n^p v^q -1.685846, n^q v^p -1.685846
   n v^pq 1.583867, Enn^pq 0.161276, sum 0.059297, differences 0.059297
R1,R2: n^p v^q 0.101979, n^q v^p 0.101979
   n v^pq 0.000000, Enn^pq -0.161276, sum -0.059297, differences -0.059297
R1,F: n^p v^q 2.521541, n^q v^p 2.521541
   n v^pq 0.000000, Enn^pq -3.000000, sum -0.478459, differences -0.478459
R2,R2: n^p v^q -0.252549, n^q v^p -0.252549
   n v^pq 0.150570, Enn^pq 0.161276, sum 0.059297, differences 0.059297
R2,F: n^p v^q 1.478457, n^q v^p 1.478457
   n v^pq 0.000000, Enn^pq -1.000000, sum 0.478457, differences 0.478457
F,F: n^p v^q -50.138399, n^q v^p -50.138399
   n v^pq 0.000000, Enn^pq 0.000000, sum -50.138399, differences -50.138304
largest asymmetry of contraction: 8.9e-16 a.u.
largest deviation, gradient: 2.6e-08 a.u.
largest relative deviation, response density: 1.7e-07
largest scaled deviation, second derivatives: 1.9e-06
placement of screening, E^(R1,F) in e and E^(F,F) in a.u.:
   one side: -0.478459, -50.138399
   both sides: -2.448727, -28.510871
   neither side: 5.627438, -119.563421
E^(R1,F), exact R1 response, arbitrary F trial: -0.478459 e
errors of E^(R1,F) in e with both responses approximate:
   fraction 1.0: contraction 6.106e+00, stationary form -1.301e+01
   fraction 0.1: contraction 6.106e-01, stationary form -1.301e-01
   fraction 0.01: contraction 6.106e-02, stationary form -1.301e-03
dipole derivatives Z*1, Z*2: 0.478459, -0.478457 e
sum of dipole derivatives: 2.2e-06 e
force-constant row sums: 4.6e-09, 1.2e-09 hartree/bohr^2
polarizability -E^(F,F): 50.13840 a.u.
every check passed
```
